**Populations after a sudden change of nuclear charge from a hydrogenic 1s state**

An electron in the 1s state of charge \(Z\) is projected on the s states of charge \(Z'\), in Hartree atomic units, with \(k=Z'/n\), \(\Delta Z=Z'-Z\), \(E=p^2/2\) and \(\nu=Z'/p\). The results under test are \(c_n=-8\Delta Z(Zk)^{3/2}(Z-k)^{n-2}/(Z+k)^{n+2}\), \(P_n=c_n^2\), and \(dP/dE=64Z^3Z'\Delta Z^2e^{-4\nu\arctan(p/Z)}/[(1-e^{-2\pi\nu})(Z^2+p^2)^4]\). The program asserts the radial equation, norms, Laplace transforms and overlaps symbolically for \(n\le5\), and the continuum amplitude and density against direct integration of the radial equation. It asserts completeness, the mean \(Z^2/2-ZZ'\) and the variance \(\Delta Z^2Z^2\) of the new Hamiltonian for three charge pairs, the large-\(n\), threshold and large-\(p\) limits, and agreement with finite-difference diagonalisation in a box. Crank–Nicolson propagation of linear ramps of duration \(\tau\) tests the bound \(\tau\Delta Z Z/2\) on the distance from the initial state and the approach to adiabatic following. For \(Z=1\), \(Z'=2\) the output shows \(P_1=(8/9)^3=0.70233\), \(P_2=1/4\), an ionised fraction of \(2.627\,\%\) and a mean ejected-electron energy of \(1.264\) hartree (\(34.4\) eV). The ionised fraction is \(0.0104\) for \(1\to3\) and \(0.234\) for \(2\to1\), and the final 1s population rises from \(0.702\) at \(\tau=0.02\) to \(0.9936\) at \(\tau=20\).

## Numerical check

```python
# Sudden change of nuclear charge Z -> Zp for an electron in hydrogenic 1s (Hartree units).
# Result under test, with k = Zp/n, dZ = Zp - Z, E = p^2/2, nu = Zp/p, sign R(0) > 0:
#   c_n   = <ns,Zp|1s,Z> = -8 dZ (Z k)^(3/2) (Z-k)^(n-2)/(Z+k)^(n+2),  P_n = c_n^2
#   dP/dE = 64 Z^3 Zp dZ^2 exp(-4 nu atan(p/Z)) / ((1-exp(-2 pi nu)) (Z^2+p^2)^4)
#   Z=1, Zp=2: P_1=(8/9)^3, P_2=1/4, P_n=512 n^5 (n-2)^(2n-4)/(n+2)^(2n+4),
#   ionised fraction P_ion = 1 - sum P_n = integral dP/dE.
# u(r): radial solution with u(0)=0, u'(0)=1; A: its asymptotic amplitude;
# tau: duration of a linear ramp of the charge, distance to initial state <= tau dZ Z/2.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.constants import physical_constants as pc

mp.mp.dps = 30
EV = pc['Hartree energy in eV'][0]
AS = pc['atomic unit of time'][0] * 1e18

def amp(n, Z, Zp):
    Z, Zp = mp.mpf(Z), mp.mpf(Zp)
    k = Zp / n
    return -8 * (Zp - Z) * (Z * k) ** 1.5 * (Z - k) ** (n - 2) / (Z + k) ** (n + 2)

def dens(p, Z, Zp):
    p, Z, Zp = mp.mpf(p), mp.mpf(Z), mp.mpf(Zp)
    nu = Zp / p
    return (64 * Z**3 * Zp * (Zp - Z)**2 * mp.exp(-4 * nu * mp.atan(p / Z))
            / (-mp.expm1(-2 * mp.pi * nu) * (Z**2 + p**2)**4))

# ---- symbolic: term-by-term integrals of polynomial times exponential
r, s, a, b = sp.symbols('r s Z Zp', positive=True)
def laplace_poly(poly, rate):
    return sum(c * sp.factorial(m) / rate**(m + 1) for (m,), c in sp.Poly(sp.expand(poly), r).terms())
for n in range(1, 6):
    k = b / n
    f = r * sp.expand_func(sp.assoc_laguerre(n - 1, 1, 2 * k * r)) / n   # u = f exp(-k r)
    assert sp.expand(sp.diff(f, r, 2) - 2 * k * sp.diff(f, r) + 2 * b * f / r) == 0
    assert sp.expand(sp.diff(f, r)).subs(r, 0) == 1
    assert sp.cancel(laplace_poly(f**2, 2 * k) - 1 / (4 * k**3)) == 0
    assert sp.cancel(laplace_poly(f, s + k) - (s - k)**(n - 1) / (s + k)**(n + 1)) == 0
    ov = laplace_poly(r * f, a + k)
    assert sp.cancel(ov + 2 * (b - a) * (a - k)**(n - 2) / (a + k)**(n + 2)) == 0
    assert sp.cancel((a**2 - k**2) / 2 * ov + (b - a) * laplace_poly(f, a + k)) == 0
    P12 = (16 * a**3 * k**3 * ov**2).subs({a: 1, b: 2})
    assert P12 == 512 * sp.Integer(n)**5 * sp.Integer(n - 2)**(2 * n - 4) / sp.Integer(n + 2)**(2 * n + 4)
    assert abs(float(P12) - float(amp(n, 1, 2)**2)) < 1e-14
    if n == 1: assert P12 == sp.Rational(8, 9)**3
    if n == 2: assert P12 == sp.Rational(1, 4)
    if n == 3: assert ov.subs({a: 1, b: 3}) == 0
assert sp.simplify(4 * a**3 * laplace_poly(r, 2 * a) - a) == 0            # <1/r>
assert sp.simplify(4 * a**3 * laplace_poly(r**0, 2 * a) - 2 * a**2) == 0  # <1/r^2>

# ---- continuum: integrate the radial equation, normalise with the WKB invariant
def continuum_ode(p, Z, Zp, rmax=400.0):
    r0 = 1e-4
    a3 = (2 * Zp**2 - p**2) / 6
    y0 = [r0 - Zp * r0**2 + a3 * r0**3, 1 - 2 * Zp * r0 + 3 * a3 * r0**2, r0**3 / 3]
    rhs = lambda x, y: [y[1], -(2 * Zp / x + p * p) * y[0], x * np.exp(-Z * x) * y[0]]
    u, du, ov = solve_ivp(rhs, (r0, rmax), y0, method='DOP853', rtol=1e-10, atol=1e-12).y[:, -1]
    q = np.sqrt(p * p + 2 * Zp / rmax)
    dq = -Zp / (rmax**2 * q)
    A2 = (q * u * u + (du + dq / (2 * q) * u)**2 / q) / p
    return A2, 4 * Z**3 * ov**2 * 2 / (np.pi * p * A2)
for p, Z, Zp in [(0.5, 1, 2), (1.0, 1, 2), (3.0, 1, 2), (1.3, 2, 1)]:
    A2, d = continuum_ode(p, Z, Zp)
    nu = Zp / p
    assert abs(A2 * 2 * np.pi * nu * p * p / (1 - np.exp(-2 * np.pi * nu)) - 1) < 1e-5
    assert abs(d / float(dens(p, Z, Zp)) - 1) < 1e-5

# ---- sum rules: bound sum + continuum integral against ground-state expectation values
def moments(Z, Zp, m):
    term = lambda n: amp(n, Z, Zp)**2 * (-mp.mpf(Zp)**2 / (2 * n**2))**m
    bound = sum(term(n) for n in range(1, 5)) + mp.nsum(term, [5, mp.inf])
    cont = mp.quad(lambda p: dens(p, Z, Zp) * p * (p * p / 2)**m, [0, 0.5, 1, 3, 10, 100, mp.inf])
    return bound, cont
mom = {}
for Z, Zp in [(1, 2), (1, 3), (2, 1)]:
    mom[Z, Zp] = [moments(Z, Zp, m) for m in range(3)]
    t0, t1, t2 = [x + y for x, y in mom[Z, Zp]]
    assert abs(t0 - 1) < 1e-10
    assert abs(t1 - (Z**2 / 2 - Z * Zp)) < 1e-9
    assert abs(t2 - t1**2 - (Zp - Z)**2 * Z**2) < 1e-7
(Pb, Pc), (Eb, Ec), (E2b, E2c) = mom[1, 2]
Acoef = 512 * mp.exp(-8)
assert abs((amp(1000, 1, 2)**2 * 1000**3 / Acoef - 1) * 1000**2 - mp.mpf(16) / 3) < 1e-4
assert abs(amp(10**4, 1, 2)**2 * 10**12 / 4 / dens(1e-4, 1, 2) - 1) < 1e-6
assert abs(dens(1e5, 1, 2) * mp.mpf(1e5)**7 * mp.pi / 32 - 1) < 1e-3
part = sum(amp(n, 1, 2)**2 for n in range(1, 11))
tail = Acoef * (1 / (2 * 10.5**2) + 4 / (3 * 10.5**4))
assert abs(part + tail - Pb) < 5e-6

# ---- finite-difference diagonalisation in a box
def fd(Z, h, R):
    x = h * np.arange(1, int(round(R / h)))
    return x, 1 / h**2 - Z / x, np.full(len(x) - 1, -0.5 / h**2)
def ground(Z, h, R):
    x, d, e = fd(Z, h, R)
    return eigh_tridiagonal(d, e, select='i', select_range=(0, 0))[1][:, 0]
def box(h, Emax, R=200.0):
    x, d, e = fd(2, h, R)
    E, V = eigh_tridiagonal(d, e, select='v', select_range=(-4.0, Emax))
    P = (V.T @ ground(1, h, R))**2
    return E, P, 1 - np.interp(0.0, E, np.cumsum(P) - P / 2)
E1, P1, ion1 = box(0.02, 0.05)
E2, P2, ion2 = box(0.01, 0.35)
Pfd = (4 * P2[:6] - P1[:6]) / 3          # Richardson extrapolation, error O(h^4)
ion_fd = (4 * ion2 - ion1) / 3
for n in range(1, 7):
    assert abs(Pfd[n - 1] - float(amp(n, 1, 2)**2)) < 1e-5
assert abs(ion_fd - float(Pc)) < 5e-5    # below the weight of one box level at threshold
j = int(np.argmin(abs(E2 - 0.3)))
dbox = 2 * P2[j] / (E2[j + 1] - E2[j - 1])
assert abs(dbox / float(dens(np.sqrt(2 * E2[j]), 1, 2)) - 1) < 2e-3

# ---- linear ramp Z(t) = 1 + t/tau by Crank-Nicolson
def ramp(tau, steps, h=0.02, R=30.0):
    x, _, e = fd(1, h, R)
    g1, g2 = ground(1, h, R), ground(2, h, R)
    psi = g1.astype(complex)
    dt = tau / steps
    ab = np.zeros((3, len(x)), complex)
    ab[0, 1:] = 0.5j * dt * e
    ab[2, :-1] = 0.5j * dt * e
    for i in range(steps):
        d = 1 / h**2 - (1 + (i + 0.5) / steps) / x
        Hp = d * psi
        Hp[1:] += e * psi[:-1]
        Hp[:-1] += e * psi[1:]
        ab[1] = 1 + 0.5j * dt * d
        psi = solve_banded((1, 1), ab, psi - 0.5j * dt * Hp)
    return np.sqrt(2 - 2 * abs(g1 @ psi)), abs(g2 @ psi)**2, (g1 @ g2)**2
ramps = [(t, *ramp(t, st)) for t, st in [(0.02, 40), (0.2, 100), (2.0, 400), (20.0, 2000)]]
for t, dist, p1s, p0 in ramps:
    assert dist <= t / 2
    assert abs(np.sqrt(p1s) - np.sqrt(p0)) <= t / 2
assert ramps[0][1] > 0.75 * ramps[0][0] / 2          # bound is nearly reached for short ramps
assert abs(ramps[0][2] - (8 / 9)**3) < 1e-3          # grid error of order h^2, ramp effect of order tau^2
assert ramps[-1][2] > 0.95                           # slow ramp: adiabatic, not sudden

print("input: Z = 1, Zp = 2 (Hartree atomic units; probabilities dimensionless)")
print(f"1 hartree = {EV:.4f} eV; 1 a.u. of time = {AS:.3f} as")
for n in range(1, 11):
    c = float(amp(n, 1, 2))
    extra = f"  P(box) = {Pfd[n-1]:.6f}" if n <= 6 else ""
    print(f"n = {n}: E = {-2/n**2:.5f} hartree  c = {c:+.6f}  P = {c*c:.7f}{extra}")
print(f"P_1 + P_2 = {float(amp(1,1,2)**2 + amp(2,1,2)**2):.6f}")
print(f"sum P_n, n<=10 = {float(part):.7f}")
print(f"asymptotic coefficient 512 e^-8 = {float(Acoef):.6f}")
print(f"tail estimate n>=11 = {float(tail):.7f}; exact tail = {float(Pb-part):.7f}")
print(f"bound total = {float(Pb):.7f}; sum over n>=3 = {float(Pb-amp(1,1,2)**2-amp(2,1,2)**2):.7f}")
print(f"P_ion from partial sum + tail = {float(1-part-tail):.6f}")
print(f"P_ion from 1 - bound total = {float(1-Pb):.7f}")
print(f"P_ion from continuum integral = {float(Pc):.7f} = {100*float(Pc):.3f} %")
print(f"P_ion from box diagonalisation = {ion_fd:.6f}")
print(f"threshold dP/dE = {float(dens(1e-8,1,2)):.6f} 1/hartree; 128 e^-8 = {float(Acoef/4):.6f}")
for p in (0.5, 1.0, 2.0, 3.0):
    print(f"p = {p} a.u., E = {p*p/2:.3f} hartree: dP/dE = {float(dens(p,1,2)):.5e} 1/hartree")
print(f"box at E = {E2[j]:.4f} hartree: dP/dE = {dbox:.5e}, formula {float(dens(np.sqrt(2*E2[j]),1,2)):.5e} 1/hartree")
print(f"tail coefficient p^7 dP/dE -> 32/pi = {32/np.pi:.4f} a.u.")
print(f"energy: bound part = {float(Eb):.6f}, continuum part = {float(Ec):.6f} hartree")
print(f"<H'> = {float(Eb+Ec):.6f} hartree = {float(Eb+Ec)*EV:.3f} eV")
print(f"<H'^2>: bound = {float(E2b):.6f}, continuum = {float(E2c):.6f}, total = {float(E2b+E2c):.6f} hartree^2")
print(f"variance of H' = {float(E2b+E2c-(Eb+Ec)**2):.6f} hartree^2")
print(f"mean excitation above new 1s = {float(Eb+Ec)+2:.6f} hartree = {(float(Eb+Ec)+2)*EV:.3f} eV")
print(f"mean ejected-electron energy = {float(Ec/Pc):.5f} hartree = {float(Ec/Pc)*EV:.2f} eV")
print(f"other pairs: P_ion(1->3) = {float(mom[1,3][0][1]):.6f}, P_ion(2->1) = {float(mom[2,1][0][1]):.6f}")
print(f"P_3 for 1->3 = {float(amp(3,1,3)**2):.6f}")
for t, dist, p1s, p0 in ramps:
    print(f"ramp tau = {t} a.u.: distance = {dist:.4f}, bound tau/2 = {t/2:.2f}, P_1s = {p1s:.4f}")
print("success")
```

Output:

```
input: Z = 1, Zp = 2 (Hartree atomic units; probabilities dimensionless)
1 hartree = 27.2114 eV; 1 a.u. of time = 24.189 as
n = 1: E = -2.00000 hartree  c = +0.838052  P = 0.7023320  P(box) = 0.702332
n = 2: E = -0.50000 hartree  c = -0.500000  P = 0.2500000  P(box) = 0.250000
n = 3: E = -0.22222 hartree  c = -0.112872  P = 0.0127402  P(box) = 0.012740
n = 4: E = -0.12500 hartree  c = -0.062078  P = 0.0038537  P(box) = 0.003854
n = 5: E = -0.08000 hartree  c = -0.041470  P = 0.0017198  P(box) = 0.001720
n = 6: E = -0.05556 hartree  c = -0.030446  P = 0.0009270  P(box) = 0.000927
n = 7: E = -0.04082 hartree  c = -0.023662  P = 0.0005599
n = 8: E = -0.03125 hartree  c = -0.019110  P = 0.0003652
n = 9: E = -0.02469 hartree  c = -0.015871  P = 0.0002519
n = 10: E = -0.02000 hartree  c = -0.013464  P = 0.0001813
P_1 + P_2 = 0.952332
sum P_n, n<=10 = 0.9729309
asymptotic coefficient 512 e^-8 = 0.171757
tail estimate n>=11 = 0.0007978; exact tail = 0.0007963
bound total = 0.9737272; sum over n>=3 = 0.0213952
P_ion from partial sum + tail = 0.026271
P_ion from 1 - bound total = 0.0262728
P_ion from continuum integral = 0.0262728 = 2.627 %
P_ion from box diagonalisation = 0.026272
threshold dP/dE = 0.042939 1/hartree; 128 e^-8 = 0.042939
p = 0.5 a.u., E = 0.125 hartree: dP/dE = 3.14642e-02 1/hartree
p = 1.0 a.u., E = 0.500 hartree: dP/dE = 1.49396e-02 1/hartree
p = 2.0 a.u., E = 2.000 hartree: dP/dE = 2.44809e-03 1/hartree
p = 3.0 a.u., E = 4.500 hartree: dP/dE = 4.64840e-04 1/hartree
box at E = 0.3021 hartree: dP/dE = 2.15121e-02, formula 2.15164e-02 1/hartree
tail coefficient p^7 dP/dE -> 32/pi = 10.1859 a.u.
energy: bound part = -1.533217, continuum part = 0.033217 hartree
<H'> = -1.500000 hartree = -40.817 eV
<H'^2>: bound = 2.872533, continuum = 0.377467, total = 3.250000 hartree^2
variance of H' = 1.000000 hartree^2
mean excitation above new 1s = 0.500000 hartree = 13.606 eV
mean ejected-electron energy = 1.26432 hartree = 34.40 eV
other pairs: P_ion(1->3) = 0.010382, P_ion(2->1) = 0.233519
P_3 for 1->3 = 0.000000
ramp tau = 0.02 a.u.: distance = 0.0093, bound tau/2 = 0.01, P_1s = 0.7025
ramp tau = 0.2 a.u.: distance = 0.0828, bound tau/2 = 0.10, P_1s = 0.7055
ramp tau = 2.0 a.u.: distance = 0.5980, bound tau/2 = 1.00, P_1s = 0.8090
ramp tau = 20.0 a.u.: distance = 0.6214, bound tau/2 = 10.00, P_1s = 0.9936
success
```
